# Why [111] strain shifts the diamond sublattices and [001] strain cannot: a program that tests the result

```python
"""Internal displacement of the two diamond sublattices under strain.

Result under test: with strained bonds d_i = (1+e) delta_i + w, the number of
free components of w equals (orbits of the four bonds under the site operations
that leave the strain e unchanged) - 1.  Hence w = 0 for [001] strain, while
[111] strain allows w along [111].  To first order
    w = -zeta (a/2) (e_yz, e_zx, e_xy).
a: cubic lattice constant, delta_i: unstrained bonds from atom 1 to atom 2,
w: shift of sublattice 2 relative to sublattice 1, zeta: internal-strain number.
The energy is that of an sp3 nearest-neighbour tight-binding crystal with round
parameters of roughly diamond's size.  Lengths in nm, energies in eV.
"""
import itertools
import numpy as np
from scipy import constants as const

A_LAT = 0.357
DELTA = A_LAT / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
D0 = np.sqrt(3) / 4 * A_LAT
I3 = np.eye(3)
BASE = dict(Es=-7.0, Ep=0.0, ss=-5.0, sp=5.0, pp=5.5, pi=-1.5,
            hop_power=2.0, rep_power=4.0, shift2=0.0, weights=np.ones(4))


# ---------- symmetry, from explicit operations on the bonds ----------
def same_set(u, v):
    return all(np.min(np.linalg.norm(v - x, axis=1)) < 1e-9 for x in u)


site_ops, exchange_ops = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ I3[list(perm)]
        if same_set(DELTA @ R.T, DELTA):
            site_ops.append(R)          # keeps each sublattice
        elif same_set(DELTA @ R.T, -DELTA):
            exchange_ops.append(R)      # swaps the sublattices


def keep(ops, e):
    return [R for R in ops if np.allclose(R @ e @ R.T, e, atol=1e-12)]


def bond_orbits(ops):
    orbits = set()
    for d in DELTA:
        orbits.add(frozenset(int(np.argmin(np.linalg.norm(DELTA - R @ d, axis=1)))
                             for R in ops))
    return sorted(len(o) for o in orbits)


def axial(direction, eps):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    return eps * np.outer(n, n)


# ---------- electronic energy and forces ----------
def phases(N):
    """Bloch factors of the four bonds on a Gamma-centred N x N x N mesh."""
    g = np.array(list(itertools.product(range(N), repeat=3)))
    g = np.hstack([np.zeros((len(g), 1)), g])
    return np.exp(2j * np.pi * g / N)


def hopping(d, m):
    r = np.sqrt((d * d).sum(-1))
    l = d / r[:, None]
    T = np.zeros((4, 4, 4), dtype=d.dtype)
    T[:, 0, 0] = m["ss"]
    T[:, 0, 1:] = m["sp"] * l
    T[:, 1:, 0] = -m["sp"] * l
    T[:, 1:, 1:] = (m["pp"] - m["pi"]) * l[:, :, None] * l[:, None, :] + m["pi"] * I3
    return T * (m["weights"] * (D0 / r) ** m["hop_power"])[:, None, None]


def repulsion(d, m):
    r = np.sqrt((d * d).sum(-1))
    return m["A"] * (D0 / r) ** m["rep_power"]


def electrons(d, m, ph):
    """Levels at each k and the bond-order matrices of the occupied states."""
    h = np.einsum("ki,imn->kmn", ph, hopping(d, m))
    H = np.zeros((len(ph), 8, 8), complex)
    onsite = np.diag([m["Es"], m["Ep"], m["Ep"], m["Ep"]])
    H[:, :4, :4] = onsite
    H[:, 4:, 4:] = onsite + m["shift2"] * np.eye(4)
    H[:, :4, 4:] = h
    H[:, 4:, :4] = h.conj().transpose(0, 2, 1)
    levels, c = np.linalg.eigh(H)
    rho = c[:, :4, :4].conj() @ c[:, 4:, :4].transpose(0, 2, 1)
    order = np.einsum("ki,kmn->imn", ph, rho) / len(ph)
    return levels, order


def make_model(**changes):
    """Repulsion strength is set by zero pressure at the lattice constant."""
    m = dict(BASE)
    m.update(changes)
    order = electrons(DELTA, m, MESH)[1]
    e_hop = 4 * np.sum(hopping(DELTA, m) * order).real
    m["A"] = -m["hop_power"] * e_hop / (4 * m["rep_power"])
    return m


def energy_and_bond_gradients(e, w, m, ph):
    d = DELTA @ (I3 + e).T + w
    levels, order = electrons(d, m, ph)
    energy = 2 * levels[:, :4].sum() / len(ph) + repulsion(d, m).sum()
    grad = np.zeros((4, 3))
    step = 1e-20                        # complex-step derivative
    for ax in range(3):
        dc = d + 1j * step * I3[ax]
        dT = hopping(dc, m).imag / step
        grad[:, ax] = (4 * np.einsum("imn,imn->i", dT, order).real
                       + repulsion(dc, m).imag / step)
    return energy, grad


def slope(e, w, m, ph):
    """dE/dw per primitive cell."""
    return energy_and_bond_gradients(e, w, m, ph)[1].sum(0)


def stiffness(e, w, m, ph, h=1e-4):
    K = np.array([(slope(e, w + h * x, m, ph) - slope(e, w - h * x, m, ph)) / (2 * h)
                  for x in I3])
    return (K + K.T) / 2


def relax(e, m, ph, start=(0.0, 0.0, 0.0)):
    w = np.array(start, float)
    K = stiffness(e, w, m, ph)
    assert np.linalg.eigvalsh(K)[0] > 0
    for _ in range(25):
        g = slope(e, w, m, ph)
        if np.linalg.norm(g) < 1e-9:
            break
        w = w - np.linalg.solve(K, g)
    assert np.linalg.norm(slope(e, w, m, ph)) < 1e-7
    return w


N111 = np.ones(3) / np.sqrt(3)


def find_zeta(m, ph, eps=1e-3):
    odd = (relax(axial((1, 1, 1), eps), m, ph)
           - relax(axial((1, 1, 1), -eps), m, ph)) / 2
    return -(odd @ N111) * 2 * np.sqrt(3) / (A_LAT * eps)


def top_splitting(e, w, m):
    """Singlet minus doublet of the valence-band top at Gamma."""
    d = DELTA @ (I3 + e).T + w
    low, mid, high = electrons(d, m, np.ones((1, 4), complex))[0][0, 1:4]
    return high - low if mid - low < high - mid else low - high


MESH = phases(8)
ZERO = np.zeros(3)
model = make_model()
EPS = 0.01

# ---------- group tests ----------
assert len(site_ops) == 24 and len(exchange_ops) == 24
strains = {
    "hydrostatic": EPS * I3,
    "[001]": axial((0, 0, 1), EPS),
    "orthorhombic": np.diag([EPS, -0.4 * EPS, 0.3 * EPS]),
    "[110]": axial((1, 1, 0), EPS),
    "[111]": axial((1, 1, 1), EPS),
    "[112]": axial((1, 1, 2), EPS),
}
print("strain: surviving site operations, bond orbits, free components, |w| (pm)")
relaxed = {}
for name, e in strains.items():
    ops, swaps = keep(site_ops, e), keep(exchange_ops, e)
    P = sum(ops) / len(ops)
    free = int(round(np.trace(P)))
    orbits = bond_orbits(ops)
    assert free == len(orbits) - 1
    # sublattice exchange acts as w -> -R w and removes nothing
    P_all = (sum(ops) - sum(swaps)) / (len(ops) + len(swaps))
    assert np.allclose(P, P_all)
    # an ordinary polar vector is forbidden by the surviving inversion
    assert np.allclose(sum(ops) + sum(swaps), 0)
    # independent road: minimize the total energy (bands + repulsion) over all of w
    w = relax(e, model, MESH)
    relaxed[name] = w
    assert np.linalg.norm(w - P @ w) < 1e-9
    assert (np.linalg.norm(w) > 1e-6) == (free > 0)
    print(f"  {name}: {len(ops)}, {'+'.join(map(str, orbits))}, {free}, "
          f"{1e3 * np.linalg.norm(w):.4f}")

# three twofold axes alone already make the bonds equivalent
twofold = [np.diag(s) for s in ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1])]
assert bond_orbits(twofold) == [4]

# one and only one linear coupling between w and strain, of |Levi-Civita| form
count = np.mean([np.trace(R) * (np.trace(R) ** 2 + np.trace(R @ R)) / 2
                 for R in site_ops])
assert abs(count - 1) < 1e-12
rng = np.random.default_rng(3)
t = rng.normal(size=(3, 3, 3))
t = t + t.transpose(0, 2, 1)
t = sum(np.einsum("ai,bj,ck,ijk->abc", R, R, R, t) for R in site_ops) / 24
form = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    form[p] = 1
assert abs(t[0, 1, 2]) > 1e-3 and np.allclose(t, t[0, 1, 2] * form)

# ---------- force, pressure and linear-law tests ----------
e_gen = rng.normal(size=(3, 3)) * 1e-3
e_gen = (e_gen + e_gen.T) / 2
w_try = np.array([1e-3, -2e-3, 5e-4])
h = 1e-5
numeric = [(energy_and_bond_gradients(e_gen, w_try + h * x, model, MESH)[0]
            - energy_and_bond_gradients(e_gen, w_try - h * x, model, MESH)[0]) / (2 * h)
           for x in I3]
assert np.allclose(numeric, slope(e_gen, w_try, model, MESH), atol=1e-3)
pressure_slope = (energy_and_bond_gradients(1e-4 * I3, ZERO, model, MESH)[0]
                  - energy_and_bond_gradients(-1e-4 * I3, ZERO, model, MESH)[0]) / 2e-4
assert abs(pressure_slope) < 1e-3

zeta = find_zeta(model, MESH)
zeta_fine = find_zeta(model, phases(12))
assert abs(zeta) > 0.01 and abs(zeta_fine - zeta) < 0.02
w_odd = (relax(e_gen, model, MESH) - relax(-e_gen, model, MESH)) / 2
w_law = -zeta * A_LAT / 2 * np.array([e_gen[1, 2], e_gen[2, 0], e_gen[0, 1]])
assert np.linalg.norm(w_odd - w_law) < 1e-3 * np.linalg.norm(w_law)

# zeta = 1 keeps all bond lengths to first order in a pure shear
shear = 1e-5 * np.array([[0, 1, 2], [1, 0, -3], [2, -3, 0]])
w_rigid = -A_LAT / 2 * np.array([shear[1, 2], shear[2, 0], shear[0, 1]])
stretch = np.linalg.norm(DELTA @ (I3 + shear).T + w_rigid, axis=1) / D0 - 1
assert np.max(np.abs(stretch)) < 1e-8

# ---------- [001]: zero at large strain too, stable against a uniform slide, and reached from outside ----------
e001, e111 = strains["[001]"], strains["[111]"]
big = axial((0, 0, 1), 0.05)
slope_big = np.linalg.norm(slope(big, ZERO, model, MESH))
K_big = np.linalg.eigvalsh(stiffness(big, ZERO, model, MESH))[0]
assert slope_big < 1e-8 and K_big > 0
assert np.linalg.norm(relax(e001, model, MESH, start=(1e-3, 2e-3, -1e-3))) < 1e-9

# ---------- controls: what the zero does and does not depend on ----------
polar = make_model(shift2=3.0)          # unlike atoms: no inversion, same site group
polar001 = np.linalg.norm(slope(e001, ZERO, polar, MESH))
polar111 = np.linalg.norm(slope(e111, ZERO, polar, MESH))
assert polar001 < 1e-8 and polar111 > 1e-2
weak = make_model(weights=np.array([0.99, 1, 1, 1]))   # site symmetry broken, so a force even without strain
weak001 = np.linalg.norm(slope(e001, ZERO, weak, MESH))
assert weak001 > 1e-2
variants = {"V_pp_pi = -2.0 eV": dict(pi=-2.0), "V_sp = 4.5 eV": dict(sp=4.5),
            "repulsion power 5": dict(rep_power=5.0)}
zeta_var = {}
for label, change in variants.items():
    other = make_model(**change)
    assert np.linalg.norm(slope(e001, ZERO, other, MESH)) < 1e-8
    zeta_var[label] = find_zeta(other, MESH)
assert max(abs(z - zeta) for z in zeta_var.values()) > 1e-3

# ---------- worked example ----------
w111 = relaxed["[111]"]
w_minus = relax(-e111, model, MESH)
linear = -zeta * A_LAT * EPS / (2 * np.sqrt(3))
g001 = slope(e001, ZERO, model, MESH)
g111 = slope(e111, ZERO, model, MESH)
K0 = stiffness(np.zeros((3, 3)), ZERO, model, MESH)
assert np.allclose(K0, K0[0, 0] * I3, atol=1e-4 * K0[0, 0])
levels = electrons(DELTA, model, MESH)[0]
gap = levels[:, 4].min() - levels[:, 3].max()
assert gap > 0


def lengths(e, w):
    return 1e3 * np.linalg.norm(DELTA @ (I3 + e).T + w, axis=1)


def show(v):
    return ", ".join(f"{x:.3f}" for x in v)


bond_grad = energy_and_bond_gradients(e111, w111, model, MESH)[1]
stress = N111 @ (bond_grad.T @ DELTA) @ N111 / (A_LAT ** 3 / 4)
stress_GPa = stress * const.e / 1e-27 / 1e9
K_SI = K0[0, 0] * const.e / 1e-18
mu = 12.011 * const.atomic_mass / 2
omega = np.sqrt(K_SI / mu)
quantum = const.hbar * omega / const.e
zero_point = np.sqrt(const.hbar / (2 * mu * omega)) * 1e12
split_clamped = top_splitting(e111, ZERO, model)
split_relaxed = top_splitting(e111, w111, model)
split_001 = top_splitting(e001, ZERO, model)
SPIN_ORBIT_ROUGH = 0.01

print(f"lattice constant (rough input): {A_LAT} nm; strain: {100 * EPS:.1f} %")
print(f"E_s, E_p: {BASE['Es']}, {BASE['Ep']} eV")
print(f"V_ss, V_sp, V_pp_sigma, V_pp_pi: {BASE['ss']}, {BASE['sp']}, "
      f"{BASE['pp']}, {BASE['pi']} eV")
print(f"repulsion per bond from zero pressure: {model['A']:.4f} eV")
print(f"smallest gap on the k mesh: {gap:.3f} eV")
print(f"unstrained bond length: {1e3 * D0:.3f} pm")
print(f"[001] bond lengths, w = 0: {show(lengths(e001, ZERO))} pm")
print(f"[111] bond lengths, w = 0: {show(lengths(e111, ZERO))} pm")
print(f"[111] bond lengths, relaxed: {show(lengths(e111, w111))} pm")
print(f"[001] |dE/dw| at w = 0: {np.linalg.norm(g001):.1e} eV/nm")
print(f"[111] dE/dw along [111] at w = 0: {g111 @ N111:.4f} eV/nm")
print(f"optical stiffness K: {K0[0, 0]:.1f} eV/nm^2")
print(f"[111] estimate -(dE/dw)/K: {-1e3 * (g111 @ N111) / K0[0, 0]:.4f} pm")
print(f"[111] relaxed w along [111]: {1e3 * (w111 @ N111):.4f} pm")
print(f"[111] w from linear law: {1e3 * linear:.4f} pm")
print(f"[111] w at -1 % strain: {1e3 * (w_minus @ N111):.4f} pm")
print(f"[110] relaxed w vector: {show(1e3 * relaxed['[110]'] + 0.0)} pm")
print(f"zeta, 8x8x8 mesh: {zeta:.5f}")
print(f"zeta shift on going to 12x12x12 mesh: {zeta_fine - zeta:.1e}")
print(f"[001] at 5 % strain: |dE/dw| {slope_big:.1e} eV/nm, "
      f"lowest stiffness {K_big:.1f} eV/nm^2")
print(f"unlike atoms (3 eV offset): |dE/dw| [001] {polar001:.1e}, "
      f"[111] {polar111:.4f} eV/nm")
print(f"one bond's hopping weakened 1 %: |dE/dw| [001] {weak001:.4f} eV/nm")
for label, z in zeta_var.items():
    print(f"zeta with {label}: {z:.4f}")
print(f"valence-top splitting (singlet - doublet), [111], w = 0: "
      f"{1e3 * split_clamped:.1f} meV")
print(f"valence-top splitting, [111], relaxed: {1e3 * split_relaxed:.1f} meV")
print(f"valence-top splitting, [001]: {1e3 * split_001:.1f} meV")
print(f"neglected spin-orbit splitting (rough input): {1e3 * SPIN_ORBIT_ROUGH:.0f} meV")
print(f"stress along [111], relaxed: {stress_GPa:.2f} GPa")
print(f"optical quantum: {1e3 * quantum:.1f} meV; kT at 300 K: "
      f"{1e3 * const.k * 300 / const.e:.1f} meV")
print(f"zero-point rms of one component of w (one-cell estimate): {zero_point:.2f} pm")
print("tests ok")
```

Output:

```
strain: surviving site operations, bond orbits, free components, |w| (pm)
  hydrostatic: 24, 4, 0, 0.0000
  [001]: 8, 4, 0, 0.0000
  orthorhombic: 4, 4, 0, 0.0000
  [110]: 4, 2+2, 1, 0.4056
  [111]: 6, 1+3, 1, 0.4646
  [112]: 2, 1+1+2, 2, 0.4034
lattice constant (rough input): 0.357 nm; strain: 1.0 %
E_s, E_p: -7.0, 0.0 eV
V_ss, V_sp, V_pp_sigma, V_pp_pi: -5.0, 5.0, 5.5, -1.5 eV
repulsion per bond from zero pressure: 9.6830 eV
smallest gap on the k mesh: 6.667 eV
unstrained bond length: 154.586 pm
[001] bond lengths, w = 0: 155.103, 155.103, 155.103, 155.103 pm
[111] bond lengths, w = 0: 156.131, 154.758, 154.758, 154.758 pm
[111] bond lengths, relaxed: 155.667, 154.915, 154.915, 154.915 pm
[001] |dE/dw| at w = 0: 1.4e-13 eV/nm
[111] dE/dw along [111] at w = 0: 2.1709 eV/nm
optical stiffness K: 4887.8 eV/nm^2
[111] estimate -(dE/dw)/K: -0.4442 pm
[111] relaxed w along [111]: -0.4646 pm
[111] w from linear law: -0.4832 pm
[111] w at -1 % strain: 0.5015 pm
[110] relaxed w vector: -0.000, 0.000, -0.406 pm
zeta, 8x8x8 mesh: 0.46887
zeta shift on going to 12x12x12 mesh: -3.3e-06
[001] at 5 % strain: |dE/dw| 1.3e-13 eV/nm, lowest stiffness 4314.5 eV/nm^2
unlike atoms (3 eV offset): |dE/dw| [001] 1.0e-13, [111] 2.0504 eV/nm
one bond's hopping weakened 1 %: |dE/dw| [001] 3.1488 eV/nm
zeta with V_pp_pi = -2.0 eV: 0.4555
zeta with V_sp = 4.5 eV: 0.4724
zeta with repulsion power 5: 0.6317
valence-top splitting (singlet - doublet), [111], w = 0: 60.8 meV
valence-top splitting, [111], relaxed: -50.5 meV
valence-top splitting, [001]: -185.1 meV
neglected spin-orbit splitting (rough input): 10 meV
stress along [111], relaxed: 10.13 GPa
optical quantum: 184.5 meV; kT at 300 K: 25.9 meV
zero-point rms of one component of w (one-cell estimate): 4.34 pm
tests ok
```
